# Finite-Temperature Static Screening of an Inversion Layer: verification in Python

```python
"""
Static screening of a one-subband inversion layer at temperature T.
Result under test:
    eps(q,T) = 1 + V(q) Pi(q,T)
    Pi(q,T)  = D * integral_0^1 ds f(E_q (1-s^2)/4),  E_q = C q^2
f: Fermi function at chemical potential mu; C = hbar^2/(2 m) in the plane;
D: density of states with spin and valleys; V(q): Coulomb element of the
subband zeta(z) = sqrt(b^3/2) z exp(-b z/2) beside an oxide.
Internal units: nm, eV; sheet densities in nm^-2 (1 nm^-2 = 1e14 cm^-2).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, dawsn
from mpmath import zeta

C0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # eV nm^2
E2 = sc.e / sc.epsilon_0 * 1e9                    # e^2/eps0, eV nm
KB = sc.k / sc.e                                  # eV/K

# Rough typical parameters of a silicon (100) n-channel
m_t, m_z = 0.19, 0.916
ks, kox = 11.7, 3.9
g = 4                                            # two spins, two valleys
N, N_dep = 0.02, 0.03                            # nm^-2
t_ox = 2.0                                       # nm
mobility = 1000.0                                # cm^2/Vs
C, Cz = C0 / m_t, C0 / m_z
D = g / (4 * np.pi * C)
EF = N / D
kF = np.sqrt(EF / C)


def chemical_potential(dens, kT):
    x = dens / (D * kT)
    return kT * (x + np.log(-np.expm1(-x)))


def polarizability(q, kT, mu, n=200):
    x, w = np.polynomial.legendre.leggauss(n)
    s = (x + 1) / 2
    return D * np.sum(w / 2 * expit((mu - C * q**2 * (1 - s**2) / 4) / kT))


def lindhard_zero(q, mu):
    if mu <= 0:
        return 0.0
    return D * (1 - np.sqrt(max(0.0, 1 - 4 * mu / (C * q**2))))


def definition_sum(q, kT, mu, n=800):
    """Momentum-plane sum of the response definition, and of the density."""
    L = np.sqrt((max(mu, 0) + 40 * kT) / C) + q / 2
    h = 2 * L / n
    p = (np.arange(n) + 0.5) * h - L
    px, py = p[:, None], p[None, :]
    f_minus = expit((mu - C * ((px - q / 2)**2 + py**2)) / kT)
    f_plus = expit((mu - C * ((px + q / 2)**2 + py**2)) / kT)
    pref = g * h**2 / (4 * np.pi**2)
    return pref * np.sum((f_minus - f_plus) / (2 * C * q * px)), pref * f_minus.sum()


def thermal_average(func, q, kT, mu):
    """Average of func(zero-temperature response) over chemical potential."""
    top = max(mu, 0) + 40 * kT
    marks = [0, C * q**2 / 4, mu - 8 * kT, mu, mu + 8 * kT, top]
    edges = sorted({min(max(v, 0.0), top) for v in marks})

    def integrand(m):
        x = (m - mu) / kT
        return func(lindhard_zero(q, m)) * expit(x) * expit(-x) / kT
    total = func(0.0) * expit(-mu / kT)
    for lo, hi in zip(edges[:-1], edges[1:]):
        total += quad(integrand, lo, hi, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    return total


def form_factor(q, b, k_ins):
    x, r = q / b, k_ins / ks
    direct = (8 + 9 * x + 3 * x**2) / (8 * (1 + x)**3)
    return 0.5 * (1 + r) * direct + 0.5 * (1 - r) / (1 + x)**6


def coulomb(q, b, k_ins):
    return E2 / ((ks + k_ins) * q) * form_factor(q, b, k_ins)


def poisson_element(q, b, k_ins, sheet=False, n=6000):
    """Subband element of the potential from a finite-volume Poisson solve."""
    z = np.linspace(0, 30 / b, n + 1)
    h = z[1]
    rho = b**3 / 2 * z**2 * np.exp(-b * z)
    diag = np.full(n + 1, -2 * ks / h - ks * q**2 * h)
    diag[0] = -ks / h - k_ins * q - ks * q**2 * h / 2
    diag[-1] = -ks / h - ks * q - ks * q**2 * h / 2
    ab = np.zeros((3, n + 1))
    ab[0, 1:] = ks / h
    ab[1] = diag
    ab[2, :-1] = ks / h
    rhs = -h * rho
    if sheet:
        rhs = np.zeros(n + 1)
        rhs[0] = -1.0
    phi = solve_banded((1, 1), ab, rhs)
    return E2 * h * np.sum(rho * phi)


# Zero-temperature response against its principal-value integral
for q in (0.7 * kF, 1.6 * kF, 3 * kF):
    strip = lambda k: 2 * np.sqrt(max(0.0, kF**2 - k**2))
    if q < 2 * kF:
        val = quad(strip, -kF, kF, weight='cauchy', wvar=-q / 2, limit=400)[0]
    else:
        val = quad(lambda k: strip(k) / (k + q / 2), -kF, kF)[0]
    val *= 2 * g / (4 * np.pi**2) / (2 * C * q)
    assert abs(val / lindhard_zero(q, EF) - 1) < 1e-5

# Finite-temperature response by three roads; density normalization
worst = 0.0
for T in (20, 77, 300):
    kT = KB * T
    mu = chemical_potential(N, kT)
    for q in (0.5 * kF, 2 * kF, 3 * kF):
        ref, dens = definition_sum(q, kT, mu)
        val = polarizability(q, kT, mu)
        worst = max(worst, abs(val / ref - 1))
        assert abs(val / ref - 1) < 1e-7
        assert abs(thermal_average(lambda p: p, q, kT, mu) / ref - 1) < 1e-6
        assert abs(dens / N - 1) < 1e-7
    small = definition_sum(0.01 * kF, kT, mu)[0]
    assert abs(small / (D * -np.expm1(-N / (D * kT))) - 1) < 1e-4

# Rounded kink at 2 kF and first thermal correction above it
kT10 = KB * 10
mu10 = chemical_potential(N, kT10)
kink = np.sqrt(np.pi) / 2 * (1 - np.sqrt(2)) * float(zeta(0.5))
drop = 1 - definition_sum(2 * kF, kT10, mu10)[0] / D
assert abs(drop / (kink * np.sqrt(kT10 / EF)) - 1) < 1e-4
Eq3 = C * (3 * kF)**2
rise = definition_sum(3 * kF, kT10, mu10)[0] - lindhard_zero(3 * kF, EF)
curvature = D * 4 / Eq3**2 * (1 - 4 * EF / Eq3)**-1.5
assert abs(rise / (np.pi**2 / 6 * kT10**2 * curvature) - 1) < 0.03

# Nondegenerate limit
kT300 = KB * 300
thin = 1e-7
x_cl = np.sqrt(C * (2 * kF)**2 / (4 * kT300))
ref = definition_sum(2 * kF, kT300, chemical_potential(thin, kT300))[0]
assert abs(ref / (thin / kT300 * dawsn(x_cl) / x_cl) - 1) < 1e-5

# Geometric convergence of the quadrature and the pole that sets it
orders = np.arange(10, 81)
exact = polarizability(3 * kF, kT10, mu10, 400)
errs = np.array([abs(polarizability(3 * kF, kT10, mu10, n) / exact - 1) for n in orders])
slope = -np.polyfit(orders, np.log(errs + 1e-17), 1)[0]
pole = np.sqrt(1 - 4 * (mu10 + 1j * np.pi * kT10) / Eq3)
radii = []
for s_pole in (pole, -pole):
    xp = 2 * s_pole - 1
    r = abs(xp + np.sqrt(xp * xp - 1))
    radii.append(max(r, 1 / r))
rho_pole = min(radii)
assert abs(slope / (2 * np.log(rho_pole)) - 1) < 0.10


def nodes_needed(q, T, tol=1e-10):
    kT = KB * T
    mu = chemical_potential(N, kT)
    best = polarizability(q, kT, mu, 400)
    bad = [n for n in range(2, 121)
           if abs(polarizability(q, kT, mu, n) / best - 1) > tol]
    return max(bad) + 1


# Subband parameter against a numerical minimum of the Hartree energy
b = (6 * E2 * (N_dep + 11 * N / 32) / (ks * Cz))**(1 / 3)
zz = np.linspace(0, 25, 5001)


def hartree_energy(beta):
    wave = np.sqrt(beta**3 / 2) * zz * np.exp(-beta * zz / 2)
    dens = wave**2
    tail = 1 - cumulative_trapezoid(dens, zz, initial=0)
    slope_z = np.gradient(wave, zz, edge_order=2)
    kinetic = Cz * np.trapezoid(slope_z**2, zz) if hasattr(np, 'trapezoid') \
        else Cz * np.trapz(slope_z**2, zz)
    h = zz[1]
    return kinetic + E2 / ks * (N_dep * h * np.sum(zz * dens)
                                + N / 2 * h * (np.sum(tail**2) - 0.5))


b_num = minimize_scalar(hartree_energy, bounds=(0.5, 5), method='bounded',
                        options={'xatol': 1e-8}).x
assert abs(b_num / b - 1) < 1e-3

# Coulomb elements against the Poisson solution, with and without a gate
for q in (0.2 * kF, 2 * kF, 5 * kF):
    for k_ins in (kox, kox / np.tanh(q * t_ox)):
        assert abs(poisson_element(q, b, k_ins) / coulomb(q, b, k_ins) - 1) < 2e-5
    sheet = E2 / ((ks + kox) * q) / (1 + q / b)**3
    assert abs(poisson_element(q, b, kox, sheet=True) / sheet - 1) < 2e-5


# Screening against self-consistent diagonalization in a weak cosine potential
def density_wave(u, q, kT, mu, nk=80, jmax=6):
    kx = (np.arange(nk) + 0.5) / nk * q - q / 2
    j = np.arange(-jmax, jmax + 1)
    size = len(j)
    H = np.zeros((nk, size, size))
    H[:, range(size), range(size)] = C * (kx[:, None] + j * q)**2
    H[:, range(size - 1), range(1, size)] = u / 2
    H[:, range(1, size), range(size - 1)] = u / 2
    energy, vec = np.linalg.eigh(H)
    ky = np.linspace(-1, 1, 401) * np.sqrt((max(mu, 0) + 40 * kT) / C)
    occ = expit((mu - energy[..., None] - C * ky**2) / kT).sum(-1)
    occ *= (ky[1] - ky[0]) / (2 * np.pi)
    coherence = 2 * np.sum(vec[:, :-1, :] * vec[:, 1:, :], axis=1)
    return g * q / nk / (2 * np.pi) * np.sum(occ * coherence)


q2 = 2 * kF
kT77 = KB * 77
mu77 = chemical_potential(N, kT77)
Pi77 = polarizability(q2, kT77, mu77)
V2 = coulomb(q2, b, kox)
eps77 = 1 + V2 * Pi77
u_ext = 2e-5
V_poisson = poisson_element(q2, b, kox)
u_tot = brentq(lambda u: u - u_ext - V_poisson * density_wave(u, q2, kT77, mu77),
               0, u_ext, xtol=1e-13)
assert abs(u_tot / u_ext * eps77 - 1) < 1e-4

# Averaging the screened potential instead of the response is a real error
wrong = thermal_average(lambda p: 1 / (1 + V2 * p), q2, kT77, mu77)
assert wrong * eps77 - 1 > 0.01

# Size of neglected effects: levels in the Hartree potential of the layer
n_grid, z_max = 640, 16.0
h = z_max / (n_grid + 1)
z = h * np.arange(1, n_grid + 1)
tail = np.exp(-b * z) * (1 + b * z + (b * z)**2 / 2)
tail_int = cumulative_trapezoid(np.r_[1.0, tail], np.r_[0.0, z])
v_h = E2 / ks * (N_dep * z + N * tail_int)


def levels(mass, count):
    cm = C0 / mass
    return eigh_tridiagonal(2 * cm / h**2 + v_h, np.full(n_grid - 1, -cm / h**2),
                            select='i', select_range=(0, count - 1))


E_n, psi = levels(m_z, 7)
E_p, _ = levels(m_t, 4)
D_p = 8 * np.sqrt(m_t * m_z) / (4 * np.pi * C0)


def upper_fraction(T):
    kT = KB * T
    lev = np.r_[E_n[:4], E_p] - E_n[0]
    dos = np.r_[np.full(4, D), np.full(4, D_p)]
    pop = lambda mu: dos * kT * np.logaddexp(0, (mu - lev) / kT)
    mu = brentq(lambda m: pop(m).sum() - N, -1, 1)
    return 1 - pop(mu)[0] / N


image = (ks - kox) / (ks + kox)
kernel = E2 / (2 * ks * q2) * (np.exp(-q2 * abs(z[:, None] - z))
                               + image * np.exp(-q2 * (z[:, None] + z)))
pairs = psi[:, :1] * psi
M = pairs.T @ kernel @ pairs
stiff = np.diag((E_n[1:] - E_n[0]) / (2 * N)) + M[1:, 1:]
inter = -M[0, 1:] @ np.linalg.solve(stiff, M[0, 1:]) / M[0, 0]
V_gate = coulomb(q2, b, kox / np.tanh(q2 * t_ox))
G_hub = q2 / (g * np.sqrt(q2**2 + kF**2))
eps_hub = 1 + (1 - G_hub) * V2 * Pi77
tau = mobility * 1e-4 * m_t * sc.m_e / sc.e
T_dis = sc.hbar / (2 * np.pi * sc.k * tau)
kT_dis = KB * (77 + T_dis)
Pi_dis = polarizability(q2, kT_dis, chemical_potential(N, kT_dis))
kbar = (ks + kox) / 2
U_bare = E2 / (2 * kbar * q2) / (1 + q2 / b)**3
r_s = E2 * m_t / (8 * np.pi * C0 * kbar) / np.sqrt(np.pi * N)

print(f"in-plane mass {m_t}, normal mass {m_z} (electron masses)")
print(f"kappa_s {ks}, kappa_ox {kox}, degeneracy g {g}")
print(f"N = {N*1e14:.1e} cm^-2, N_dep = {N_dep*1e14:.1e} cm^-2")
print(f"oxide thickness = {t_ox:.1f} nm, mobility = {mobility:.0f} cm2/Vs")
print(f"C = {C:.5f} eV nm^2, e^2/eps0 = {E2:.4f} eV nm")
print(f"D = {D:.4f} per eV nm^2")
print(f"E_F = {EF*1e3:.3f} meV, T_F = {EF/KB:.1f} K")
print(f"k_F = {kF:.4f} nm^-1, 2k_F = {q2:.4f} nm^-1")
print(f"b = {b:.4f} nm^-1, numerical minimum {b_num:.4f} nm^-1")
print(f"mean depth 3/b = {3/b:.3f} nm")
print(f"F(2k_F) = {form_factor(q2, b, kox):.4f}")
print(f"V(2k_F) = {V2:.4f} eV nm^2")
print(f"T=0 screening wavevector at q=0: {E2*D/(2*kbar):.4f} nm^-1")
print(f"T=0: Pi/D at 3k_F = {lindhard_zero(3*kF, EF)/D:.5f}")
print(f"T=0: eps(2k_F) = {1+V2*D:.4f}")
for T in (10, 77, 300):
    kT = KB * T
    mu = chemical_potential(N, kT)
    P = [polarizability(a * kF, kT, mu) / D for a in (0, 1, 2, 3)]
    e = 1 + V2 * D * P[2]
    print(f"T={T} K: kT = {kT*1e3:.3f} meV, mu = {mu*1e3:.3f} meV")
    print(f"  Pi/D at q/k_F=0,1,2,3: " + ", ".join(f"{p:.5f}" for p in P))
    print(f"  eps(2k_F) = {e:.4f}, 1/eps = {1/e:.4f}")
    print(f"  interface charge, screened, 2k_F: {U_bare/e:.4f} eV nm^2")
print(f"interface charge, unscreened, 2k_F: {U_bare:.4f} eV nm^2")
print(f"kink coefficient = {kink:.5f}")
print(f"largest relative deviation from momentum sum = {worst:.1e}")
print(f"self-consistent diagonalization, 77 K: 1/eps = {u_tot/u_ext:.5f}")
print(f"wrongly averaged 1/eps, 77 K: {wrong:.4f}")
print(f"10 K, 3k_F: error decay per node {slope:.4f}")
print(f"  pole prediction {2*np.log(rho_pole):.4f}, rho = {rho_pole:.4f}")
print(f"nodes for 1e-10 at 3k_F: 10 K {nodes_needed(3*kF, 10)}, "
      f"77 K {nodes_needed(3*kF, 77)}, 300 K {nodes_needed(3*kF, 300)}")
print("Neglected effects (2k_F and 77 K unless stated):")
print(f"second level, same valleys: {(E_n[1]-E_n[0])*1e3:.1f} meV above lowest")
print(f"lowest level, other valleys: {(E_p[0]-E_n[0])*1e3:.1f} meV above lowest")
print(f"upper-subband population: 77 K {100*upper_fraction(77):.3f} %, "
      f"300 K {100*upper_fraction(300):.1f} %")
print(f"virtual intersubband change of V, in-plane energy left out: {100*inter:.2f} %")
print(f"V from numerical subband vs trial: {100*(M[0,0]/V2-1):.2f} %")
print(f"gate: change of V {100*(V_gate/V2-1):.1f} %, "
      f"eps becomes {1+V_gate*Pi77:.4f}")
print(f"r_s = {r_s:.3f}, Hubbard G = {G_hub:.4f}")
print(f"potential felt by electrons with G: 1/eps = {1/eps_hub:.4f}")
print(f"disorder: hbar/(2 tau) = {sc.hbar/(2*tau)/sc.e*1e3:.2f} meV, "
      f"added T = {T_dis:.1f} K")
print(f"  change of Pi: {100*(Pi_dis/Pi77-1):.2f} %")
print(f"oxide field = {10*E2*(N+N_dep)/kox:.2f} MV/cm")
print("checks complete")
```

Output:

```
in-plane mass 0.19, normal mass 0.916 (electron masses)
kappa_s 11.7, kappa_ox 3.9, degeneracy g 4
N = 2.0e+12 cm^-2, N_dep = 3.0e+12 cm^-2
oxide thickness = 2.0 nm, mobility = 1000 cm2/Vs
C = 0.20053 eV nm^2, e^2/eps0 = 18.0951 eV nm
D = 1.5874 per eV nm^2
E_F = 12.599 meV, T_F = 146.2 K
k_F = 0.2507 nm^-1, 2k_F = 0.5013 nm^-1
b = 2.0187 nm^-1, numerical minimum 2.0186 nm^-1
mean depth 3/b = 1.486 nm
F(2k_F) = 0.5344
V(2k_F) = 1.2366 eV nm^2
T=0 screening wavevector at q=0: 1.8413 nm^-1
T=0: Pi/D at 3k_F = 0.25464
T=0: eps(2k_F) = 2.9629
T=10 K: kT = 0.862 meV, mu = 12.599 meV
  Pi/D at q/k_F=0,1,2,3: 1.00000, 0.99999, 0.85980, 0.25557
  eps(2k_F) = 2.6877, 1/eps = 0.3721
  interface charge, screened, 2k_F: 0.4425 eV nm^2
T=77 K: kT = 6.635 meV, mu = 11.523 meV
  Pi/D at q/k_F=0,1,2,3: 0.85026, 0.80441, 0.60588, 0.29682
  eps(2k_F) = 2.1893, 1/eps = 0.4568
  interface charge, screened, 2k_F: 0.5433 eV nm^2
T=300 K: kT = 25.852 meV, mu = -12.026 meV
  Pi/D at q/k_F=0,1,2,3: 0.38576, 0.36674, 0.31298, 0.23709
  eps(2k_F) = 1.6143, 1/eps = 0.6194
  interface charge, screened, 2k_F: 0.7368 eV nm^2
interface charge, unscreened, 2k_F: 1.1894 eV nm^2
kink coefficient = 0.53608
largest relative deviation from momentum sum = 5.1e-15
self-consistent diagonalization, 77 K: 1/eps = 0.45677
wrongly averaged 1/eps, 77 K: 0.5466
10 K, 3k_F: error decay per node 0.2921
  pole prediction 0.2920, rho = 1.1572
nodes for 1e-10 at 3k_F: 10 K 79, 77 K 14, 300 K 7
Neglected effects (2k_F and 77 K unless stated):
second level, same valleys: 85.3 meV above lowest
lowest level, other valleys: 79.9 meV above lowest
upper-subband population: 77 K 0.009 %, 300 K 22.5 %
virtual intersubband change of V, in-plane energy left out: -0.66 %
V from numerical subband vs trial: 7.55 %
gate: change of V -3.6 %, eps becomes 2.1469
r_s = 1.836, Hubbard G = 0.2236
potential felt by electrons with G: 1/eps = 0.5199
disorder: hbar/(2 tau) = 3.05 meV, added T = 11.3 K
  change of Pi: -4.53 %
oxide field = 2.32 MV/cm
checks complete
```
